\section*{Working notes: limits and scaling of $A\rightleftharpoons B\to C$}

\subsection*{Model and rates}

I take a model gate-oxide surface after a precursor pulse has been purged. $A$ is a weakly held surface species, $B$ an activated form of it, and $C$ the form bound into the film. The premises are constant temperature, first-order steps with positive rate constants that do not depend on coverage, no desorption and no further supply. The areal densities start at $A=A_0$, $B=C=0$, and obey
\begin{equation}
\dot A=-k_1A+k_{-1}B,\qquad \dot B=k_1A-(k_{-1}+k_2)B,\qquad \dot C=k_2B .
\end{equation}
Inserting $e^{-\lambda t}$ in the first two equations gives
\begin{equation}
\lambda^2-S\lambda+k_1k_2=0,\qquad S=k_1+k_{-1}+k_2,
\end{equation}
\begin{equation}
\lambda_\pm=\tfrac12\left(S\pm\sqrt{D}\right),\qquad D=S^2-4k_1k_2=(k_1-k_2)^2+k_{-1}^2+2k_{-1}(k_1+k_2).
\end{equation}
Every term of the last form of $D$ is non-negative and $k_{-1}^2>0$, so the rates are real and distinct. Their sum is $S$ and their product $k_1k_2$, so both are positive. The full three-species system has a third eigenvalue, zero, which belongs to the final state of pure $C$.

At $\lambda=k_1$ the quadratic equals $-k_1k_{-1}<0$, and at $\lambda=k_2$ it equals $-k_2k_{-1}<0$. Hence both $k_1$ and $k_2$ lie between $\lambda_-$ and $\lambda_+$. The initial conditions $B=0$, $\dot B=k_1A_0$ fix
\begin{equation}
B=\frac{A_0k_1}{\lambda_+-\lambda_-}\left(e^{-\lambda_-t}-e^{-\lambda_+t}\right),\quad
A=\frac{A_0}{\lambda_+-\lambda_-}\left[(\lambda_+-k_1)e^{-\lambda_-t}+(k_1-\lambda_-)e^{-\lambda_+t}\right].
\end{equation}

\subsection*{Dimensional analysis}

The six quantities $B,A_0,t,k_1,k_{-1},k_2$ carry two independent dimensions, time and areal density, so four groups suffice: $B/A_0$, $St$, $k_1/S$ and $k_2/S$. The algebra reduces this further. With
\begin{equation}
\varepsilon=\frac{4k_1k_2}{S^2},\qquad 0<\varepsilon<1,\qquad \sigma=\sqrt{1-\varepsilon},
\end{equation}
I get
\begin{equation}
\frac{\lambda_\pm}{S}=\frac{1\pm\sigma}{2},\qquad
\frac{S\,B}{k_1A_0}=\frac{2}{\sigma}\,e^{-St/2}\sinh\frac{\sigma St}{2}.
\end{equation}
The scaled rates depend on $\varepsilon$ alone, and the scaled $B$ on $\varepsilon$ and $St$.

\subsection*{Small $\varepsilon$}

Expanding the square root gives
\begin{equation}
\lambda_-=\frac{k_1k_2}{S}\left(1+\frac{\varepsilon}{4}+\frac{\varepsilon^2}{8}+\dots\right),\qquad \lambda_+=S-\lambda_- .
\end{equation}
A bound holds for every $\varepsilon$ in the range: since $S/2<\lambda_+<S$ and $\lambda_-=k_1k_2/\lambda_+$,
\begin{equation}
\frac{k_1k_2}{S}<\lambda_-<\frac{2k_1k_2}{S}.
\end{equation}
The limiting rate also has a meaning at any $\varepsilon$. The mean time for conversion to $C$ is
\begin{equation}
\int_0^\infty\frac{A+B}{A_0}\,dt=\frac1{\lambda_-}+\frac1{\lambda_+}=\frac{S}{k_1k_2}.
\end{equation}

\subsection*{One rate constant at a time}

\textbf{$k_2$.} Let $K=k_1+k_{-1}$. For $k_2\ll K$ the factor $1/S$ contributes $-k_2/K$ and $\varepsilon/4$ contributes $k_1k_2/K^2$. For $k_2\gg K$ the two contributions are $-K/k_2$ and $k_1/k_2$. Adding them,
\begin{equation}
\lambda_-\simeq\frac{k_1k_2}{K}\left(1-\frac{k_{-1}k_2}{K^2}\right)\ (k_2\ll K),\qquad
\lambda_-\simeq k_1\left(1-\frac{k_{-1}}{k_2}\right)\ (k_2\gg K).
\end{equation}
The leading forms meet at $k_2=K$. There
\begin{equation}
\lambda_-=\frac{k_1}{1+\sqrt{k_{-1}/K}},
\end{equation}
which lies between $k_1/2$ and $k_1$.

\textbf{$k_1$.} The rates do not change when $k_1$ and $k_2$ are exchanged, so with $K'=k_2+k_{-1}$
\begin{equation}
\lambda_-\simeq\frac{k_1k_2}{K'}\left(1-\frac{k_{-1}k_1}{K'^2}\right)\ (k_1\ll K'),\qquad
\lambda_-\simeq k_2\left(1-\frac{k_{-1}}{k_1}\right)\ (k_1\gg K'),
\end{equation}
with the crossover at $k_1=K'$. The amplitude of $B$ lacks this symmetry, because it carries the factor $k_1$.

\textbf{$k_{-1}$.} For large $k_{-1}$, $\varepsilon$ is of second order in $1/k_{-1}$ and the first correction comes from $1/S$:
\begin{equation}
\lambda_-\simeq\frac{k_1k_2}{k_{-1}}\left(1-\frac{k_1+k_2}{k_{-1}}\right).
\end{equation}
For small $k_{-1}$, $\varepsilon$ tends to $4k_1k_2/(k_1+k_2)^2$, which need not be small. I therefore differentiate the quadratic, $d\lambda/dk_{-1}=\lambda/(2\lambda-S)$. With $m$ the smaller and $M$ the larger of two unequal constants $k_1,k_2$,
\begin{equation}
\lambda_-\simeq m\left(1-\frac{k_{-1}}{M-m}\right),\qquad \lambda_+\simeq M\left(1+\frac{k_{-1}}{M-m}\right).
\end{equation}
The leading forms of $\lambda_-$ meet at $k_{-1}=M$. A second crossover limits the linear correction. I place it where $D$ has doubled from its value $(k_1-k_2)^2$ at $k_{-1}=0$:
\begin{equation}
k_{-1}^*=\sqrt{2(k_1^2+k_2^2)}-(k_1+k_2).
\end{equation}
It goes to zero as $k_1\to k_2$. For $k_1=k_2=k$ the linear law is replaced by a square root,
\begin{equation}
\lambda_\pm\simeq k\pm\sqrt{k\,k_{-1}}+\frac{k_{-1}}2 .
\end{equation}

\subsection*{Time regimes and the steady state}

At early times, $St\ll1$,
\begin{equation}
B\simeq A_0k_1t\left(1-\frac{St}{2}\right),\qquad C\simeq\frac{A_0k_1k_2t^2}{2}\left(1-\frac{St}{3}\right).
\end{equation}
For $\varepsilon\ll1$ the rising line $A_0k_1t$ meets the plateau $A_0k_1/S$ at $t=1/S$, and the plateau decays on the scale $1/\lambda_-$. Setting $\dot B=0$ gives the maximum,
\begin{equation}
t_m=\frac{\ln(\lambda_+/\lambda_-)}{\lambda_+-\lambda_-},\qquad B_m=\frac{A_0k_1}{\lambda_+}\,e^{-\lambda_-t_m}.
\end{equation}
Once the fast exponential has died out,
\begin{equation}
\frac BA\to\frac{k_1}{\lambda_+-k_1}=\frac{k_1}{k_{-1}+k_2-\lambda_-}.
\end{equation}
The steady-state ratio $k_1/(k_{-1}+k_2)$ thus requires $\lambda_-\ll k_{-1}+k_2$. Small $\varepsilon$ does not ensure this: for $k_1\to\infty$, $\varepsilon\to0$ but $\lambda_-\to k_2$, and the denominator tends to $k_{-1}$.

\subsection*{Numbers for the model surface}

I assume $k_1=0.8$~s$^{-1}$, $k_{-1}=5$~s$^{-1}$, $k_2=3$~s$^{-1}$ and $A_0=2$~nm$^{-2}$. Then $S=$ 8.80~s$^{-1}$ and $\varepsilon=$ 0.124. The rates are $\lambda_-=$ 0.2817~s$^{-1}$ and $\lambda_+=$ 8.518~s$^{-1}$. The limit $k_1k_2/S$ gives 0.2727~s$^{-1}$, low by 3.2\,\%; the factor $1+\varepsilon/4$ raises it to 0.2812~s$^{-1}$. The mean conversion time is 3.67~s. $B$ peaks at 0.414~s with 0.167~nm$^{-2}$. The late ratio $B/A$ is 0.1037, against 0.1000 from the steady state.

The crossovers, each with the other two constants held, lie at $k_2=$ 5.80~s$^{-1}$, $k_1=$ 8.00~s$^{-1}$ and $k_{-1}=$ 3.00~s$^{-1}$, with $k_{-1}^*=$ 0.591~s$^{-1}$. The model therefore sits on the small side in $k_1$ and $k_2$ and on the large side in $k_{-1}$.

Varying $k_2$ alone gives the following slow rates in s$^{-1}$. The first row uses the small-$k_2$ form and the last the large-$k_2$ form; at $k_2=K$ the two forms coincide, with and without the correction.

\begin{center}
\begin{tabular}{cccc}
$k_2/K$ & leading form & with correction & $\lambda_-$ from the quadratic\\ \hline
$1/10$ & 0.0800 & 0.0731 & 0.0736\\
$1$ & 0.800 & 0.110 & 0.415\\
$10$ & 0.800 & 0.731 & 0.736
\end{tabular}
\end{center}

At the crossover the leading form lies above $\lambda_-$ and the corrected form below it.